Dear Clara,

In a Potts model with bonds between first and second neighbours, at zero lattice temperature, the energy of a boundary depends on how the boundary runs relative to the rows of sites. The problem below puts numbers on this effect for a model of your thin aluminium film, and the solution derives every formula that it uses.

## The problem

A film of thickness $d =$ 200 nm has columnar grains: each boundary is a vertical wall that runs through the whole film. Seen from above, the film is divided into square cells of side $a =$ 20 nm, and each cell carries the number of the grain to which it belongs. Two neighbouring cells with different numbers form an unlike bond, which costs energy. Two cells with the same number cost nothing.

The film to be imitated has a boundary energy per wall area $\bar\sigma =$ 0.5 J/m², the same for all wall directions. This value and its independence of direction are assumed parameters of the model, so the energies found below are results for the model and not data on aluminium.

Three lattices are compared:

- **Lattice A**: energy $J_A$ per unlike first-neighbour bond, and no other bonds.
- **Lattice B**: the same energy $J_B$ per unlike bond for first and second neighbours.
- **Lattice C**: energy $J_C$ for first neighbours and $wJ_C$ for second neighbours, with $w\ge 0$ to be chosen.

The lattice temperature is zero. Here the lattice temperature is the parameter of the simulation that weights changes of energy; it is not the temperature of the film.

1. Derive the boundary energy as a function of the direction of the boundary.
2. Find the ratio of the largest to the smallest boundary energy for lattices A and B.
3. Choose $J_A$ and $J_B$ so that the average over directions equals $\bar\sigma$.
4. A boundary is pinned at two points whose separation is 1600 nm along one lattice axis and 1200 nm along the other. Find its energy on lattices A and B, and compare it with that of the film to be imitated.
5. A square grain, with sides along the lattice axes, loses one corner by a cut along the diagonal direction. The cut removes a length $\ell =$ 200 nm from each of the two sides. Find the change of energy.
6. Find the weight $w$ that makes the ratio of largest to smallest boundary energy as small as possible, and repeat part 5 with it.

## Conventions

Let $\theta$ be the angle between the boundary, seen from above, and a lattice axis. The unit vector along the boundary is $\mathbf t=(\cos\theta,\sin\theta)$ and its normal is $\mathbf n=(-\sin\theta,\cos\theta)$. Each pair of neighbours is counted once.

I write $\gamma$ for the energy per length of the boundary in the plane of the lattice, in J/m. The energy per wall area is $\sigma=\gamma/d$, in J/m². At zero lattice temperature the entropy term drops out of the free energy, so $\gamma$ is the smallest energy per length that a long boundary of given mean direction can have.

## Part 1: counting unlike bonds

Take one kind of bond, with bond vector $\mathbf b$. For first neighbours $\mathbf b$ is $(a,0)$ or $(0,a)$; for second neighbours it is $(a,a)$ or $(a,-a)$. Bonds of one kind join the sites into parallel chains. Along a chain the sites are $|\mathbf b|$ apart, and each site owns an area $a^2$, so neighbouring chains are separated by $a^2/|\mathbf b|$.

Now let a boundary join two distant points a length $L$ apart, with one grain on each side. Measured perpendicular to the chains, the two points are $L|\mathbf n\cdot\mathbf b|/|\mathbf b|$ apart. Division by the chain spacing gives the number of chains that pass between them:

$$N_b=\frac{L\,|\mathbf n\cdot\mathbf b|}{a^2}.$$

Rounding to a whole number changes this by less than one chain, which drops out of the energy per length as $L$ grows.

Each of these chains begins in one grain and ends in the other. Somewhere along it the grain number must change, so each chain holds at least one unlike bond. This gives a lower bound on the energy.

The bound can be reached. Draw the straight line between the two points and give each site to the grain on its side of the line. A straight chain crosses a straight line once, so each chain then holds one unlike bond. The same assignment of sites works for all kinds of bond at once. The smallest energy per length is therefore

$$\gamma(\theta)=\frac{1}{a^2}\sum_{\mathbf b}J_b\,|\mathbf n\cdot\mathbf b| ,$$

where $J_b$ is the energy of an unlike bond of kind $\mathbf b$.

The two first-neighbour terms are $a|\sin\theta|$ and $a|\cos\theta|$. The two second-neighbour terms are $a|\cos\theta-\sin\theta|$ and $a|\cos\theta+\sin\theta|$, and their sum is $2a\max(|\cos\theta|,|\sin\theta|)$. With first-neighbour energy $J$ and second-neighbour energy $wJ$,

$$\gamma(\theta)=\frac{J}{a}\Big[|\cos\theta|+|\sin\theta|+2w\max(|\cos\theta|,|\sin\theta|)\Big].$$

Exchanging the two axes, or reversing one of them, leaves this expression unchanged. It is therefore enough to know it for $0\le\theta\le\pi/4$, from the lattice axis to the diagonal:

$$\gamma(\theta)=\frac{J}{a}\,\big[u\cos\theta+\sin\theta\big],\qquad u=1+2w .$$

Lattice A has $w=0$ and $u=1$:

$$\gamma_A=\frac{J_A}{a}\,(\cos\theta+\sin\theta).$$

Lattice B has $w=1$ and $u=3$:

$$\gamma_B=\frac{J_B}{a}\,(3\cos\theta+\sin\theta).$$

The units agree: an energy divided by a length is an energy per length of boundary.

## Part 2: largest and smallest energy

Write the bracket as a single cosine:

$$u\cos\theta+\sin\theta=\sqrt{u^2+1}\,\cos(\theta-\theta^*),\qquad \tan\theta^*=\frac1u .$$

Since $u\ge1$, the angle $\theta^*$ lies between the axis and the diagonal, with the diagonal included. The largest value of the bracket is thus $\sqrt{u^2+1}$. The second derivative of the bracket is minus the bracket itself and hence negative, so the smallest value lies at an end of the interval. The two candidates are $u$ on the axis and $(u+1)/\sqrt2$ on the diagonal.

**Lattice A.** The value is 1 on the axis and $\sqrt2$ on the diagonal, which is also where the maximum lies. The ratio is

$$\frac{\gamma_{\max}}{\gamma_{\min}}=\sqrt2 ,$$

or 1.414.

**Lattice B.** The value is 3 on the axis and $2\sqrt2$ on the diagonal, so here the diagonal is the cheapest direction. The maximum $\sqrt{10}$ lies at $\tan\theta^*=1/3$, which is 18.4 degrees from the axis. The ratio is

$$\frac{\gamma_{\max}}{\gamma_{\min}}=\frac{\sqrt{10}}{2\sqrt2}=\frac{\sqrt5}{2},$$

or 1.118. The second neighbours thus reduce the excess of the largest energy over the smallest from 41.4 percent to 11.8 percent, and they move the cheapest direction from the axis to the diagonal.

## Part 3: setting the bond energies

Let all directions $\theta$ be equally weighted. By the symmetry noted above, the average over a full turn equals the average over $0\le\theta\le\pi/4$:

$$\bar\gamma=\frac{J}{a}\,\frac4\pi\int_0^{\pi/4}(u\cos\theta+\sin\theta)\,d\theta
=\frac{J}{a}\,\frac4\pi\left[\frac{u}{\sqrt2}+1-\frac1{\sqrt2}\right].$$

With $u=1+2w$ this becomes

$$\bar\gamma=\frac{J}{a}\,\frac4\pi\,(1+\sqrt2\,w).$$

The condition $\bar\gamma=\bar\sigma d$ fixes the bond energy:

$$J=\frac{\pi\,\bar\sigma\,a\,d}{4(1+\sqrt2\,w)} .$$

The product $ad$ is the wall area of one cell face, so $\bar\sigma ad$ is an energy. Its value is 2.00 × 10⁻¹⁵ J. For the two lattices

$$J_A=\frac{\pi}{4}\,\bar\sigma ad,\qquad J_B=\frac{\pi}{4(1+\sqrt2)}\,\bar\sigma ad ,$$

which gives $J_A =$ 1.57 × 10⁻¹⁵ J and $J_B =$ 6.51 × 10⁻¹⁶ J. A bond on lattice B is cheaper because a boundary there cuts more bonds.

Dividing $\gamma$ by $d$ turns the results of part 2 into energies per wall area:

| Energy per wall area, in J/m² | Lattice A | Lattice B |
|---|---|---|
| along the axis | 0.393 | 0.488 |
| along the diagonal | 0.555 | 0.460 |
| largest value | 0.555 | 0.514 |
| average over directions | 0.500 | 0.500 |

The last row returns $\bar\sigma$ for both lattices, as the calibration demands.

## Part 4: the pinned boundary

The separation of the pinned points is 80 cells along one axis, which I call $x$, and 60 cells along the other. Follow the boundary from column to column of cells. When it passes from one column to the next it rises by $k$ cells, and for the straight boundary of this slope $k$ is 0 or 1.

Each column then contributes one vertical unlike bond and $k$ horizontal ones. Of the two diagonal kinds, the rising one contributes $1-k$ and the falling one $1+k$. The count per column is therefore $1+k$ on lattice A and $3+k$ on lattice B. With $\Delta x$ and $\Delta y$ for the two separations, the sums over all columns are

$$E_A=J_A\,\frac{\Delta x+\Delta y}{a},\qquad E_B=J_B\,\frac{3\Delta x+\Delta y}{a}.$$

This agrees with $\gamma L$ from part 1, because $L\cos\theta=\Delta x$ and $L\sin\theta=\Delta y$.

Lattice A has 140 unlike bonds and $E_A =$ 2.20 × 10⁻¹³ J. Lattice B has 300 unlike bonds and $E_B =$ 1.95 × 10⁻¹³ J. The film to be imitated has a straight wall of length $L=\sqrt{\Delta x^2+\Delta y^2}$, which is 2000 nm, and the energy

$$E_0=\bar\sigma\,d\,L ,$$

or 2.00 × 10⁻¹³ J. Lattice A lies above this by 10 percent, and lattice B lies below it by 2.4 percent.

The column count has a further consequence. The energy depends on the sum of the steps $k$, not on their order. Let the boundary first run 20 cells along the axis and then 60 cells along the diagonal. It still consists of steps 0 and 1 with the same sum, so on lattices A and B it costs as much as the straight boundary. In the film to be imitated, this detour would raise the wall energy from $E_0$ to 2.10 × 10⁻¹³ J, an increase of 4.9 percent. At zero lattice temperature, neither lattice offers an energy gain for pulling this kinked boundary straight.

## Part 5: cutting a corner

The cut removes a length $2\ell$ of boundary along the axes and adds a length $\sqrt2\,\ell$ along the diagonal. The change of energy is

$$\Delta E=\sqrt2\,\ell\,\gamma(\pi/4)-2\ell\,\gamma(0).$$

From part 1, $\gamma(\pi/4)=\sqrt2(1+w)J/a$ and $\gamma(0)=(1+2w)J/a$. Hence

$$\Delta E=\frac{J\ell}{a}\big[2(1+w)-2(1+2w)\big]=-\,2w\,\frac{J\ell}{a}.$$

On lattice A, with $w=0$, the change is zero: the corner can be cut without cost, but nothing is gained. On lattice B, with $w=1$, the energy falls by $2J_B\ell/a$, which is 1.30 × 10⁻¹⁴ J.

You can check the result by counting bonds on a small grain. Take a square grain of six by six cells and remove a triangle of three rows, that is six cells, from one corner. On lattice A the number of unlike bonds is 24 before and 24 after. On lattice B it is 68 before and 62 after. The difference on lattice B is $2\ell/a$ with $\ell=3a$, as the formula requires.

In the film to be imitated the same cut gives

$$\Delta E_0=-(2-\sqrt2)\,\bar\sigma\,d\,\ell ,$$

a fall of 1.17 × 10⁻¹⁴ J. Lattice B therefore has 1.11 times the energy gain of the film to be imitated, whereas lattice A has none. For grain growth this means that the corner of a square grain is drawn inwards by an energy gain on lattice B and is left without one on lattice A.

## Part 6: the best weight

By part 2 the ratio of largest to smallest energy is $\sqrt{u^2+1}$ divided by the smaller of $u$ and $(u+1)/\sqrt2$. The two candidates are equal when $u=1+\sqrt2$.

For smaller $u$, the axis is the cheapest direction and the ratio is $\sqrt{1+1/u^2}$, which falls as $u$ grows. For larger $u$, the diagonal is the cheapest direction and the ratio is $\sqrt2\,\sqrt{u^2+1}/(u+1)$. The derivative of this second form has the sign of $u(u+1)-(u^2+1)=u-1$, which is positive, so the ratio rises. The smallest ratio thus lies at $u=1+\sqrt2$, where

$$w=\frac{u-1}{2}=\frac1{\sqrt2},\qquad
\frac{\gamma_{\max}}{\gamma_{\min}}=\sqrt{1+\frac1{(1+\sqrt2)^2}}=\frac1{\cos(\pi/8)} .$$

In numbers, the weight is 0.707 and the ratio is 1.082. The last step uses $\tan(\pi/8)=\sqrt2-1=1/(1+\sqrt2)$.

The calibration of part 3 gives $J_C=\pi\bar\sigma ad/8$, or 7.85 × 10⁻¹⁶ J for a first-neighbour bond and 5.55 × 10⁻¹⁶ J for a second-neighbour bond. The energy per wall area then lies between 0.474 and 0.513 J/m². Cutting the corner of part 5 lowers the energy by $\sqrt2J_C\ell/a$, which is 1.11 × 10⁻¹⁴ J, or 0.948 times the gain in the film to be imitated. For this cut, lattice C is closer to that film than lattice B.

## Results side by side

| Quantity | Lattice A | Lattice B | Lattice C |
|---|---|---|---|
| weight $w$ of second neighbours | 0 | 1 | $1/\sqrt2$ |
| first-neighbour bond energy, in J | 1.57 × 10⁻¹⁵ | 6.51 × 10⁻¹⁶ | 7.85 × 10⁻¹⁶ |
| largest over smallest boundary energy | 1.414 | 1.118 | 1.082 |
| cheapest direction | axis | diagonal | axis and diagonal |
| corner gain relative to the film to be imitated | 0 | 1.11 | 0.948 |

The ratios in the third row depend on the lattice and on $w$, but not on $a$, $d$ or $\bar\sigma$. A finer grid of cells with the same neighbours, at zero lattice temperature, therefore leaves the anisotropy unchanged.

Martin